**Bracketing and extrapolation of MP2 binding energies in the HF dimer**

With D_raw and D_cp the uncorrected and counterpoise-corrected binding energies and D the basis limit, let δ = D_raw − D_cp and ε = D − D_cp. The limit is bracketed when 0 < ε < δ, and the average beats both values when 1/4 < ε/δ < 3/4. The program computes density-fitted, frozen-core MP2 energies in augmented and plain correlation-consistent sets, and partial-wave increments for the free helium atom, whose finite radial sets leave errors of up to about 0.0005 eV. It asserts agreement with conventional integrals at aug-cc-pVDZ, and bracketing and a winning average at X = 3 and 4 relative to a limit extrapolated from the corrected series. It also asserts that plain sets give a larger δ and a poorer average, that bond functions reduce ε, and that corrected correlation rises in shrinking steps. The output shows that the average does not win at X = 2 and that the raw correlation series turns back between X = 3 and 4. The corrected series is smoother but does not follow a pure X⁻³ law, so the estimated limit of 0.193 eV is uncertain by several thousandths of an eV.

## Numerical verification

```python
# Result under test: with D_raw = own-basis binding energy, D_cp = counterpoise
# corrected binding energy, D = basis limit, delta = D_raw - D_cp and
# eps = D - D_cp, the limit is bracketed if 0 < eps < delta, and the average is
# better than both if 1/4 < eps/delta < 3/4. The corrected correlation part is
# expected to approach an X^-3 tail only at large X; delta need not follow it.
# System: rigid HF dimer, frozen-core MP2. Positive energy means bound.
import numpy as np
from scipy.constants import physical_constants
from scipy.special import zeta
from pyscf import gto, scf, mp, df, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]

bond, separation = 0.92, 2.75            # angstrom
donor_tilt, acceptor_angle = 7.0, 111.0  # degrees
td, ta = np.radians([donor_tilt, acceptor_angle])
positions = np.array([
    [0.0, 0.0, 0.0],
    [bond * np.cos(td), bond * np.sin(td), 0.0],
    [separation, 0.0, 0.0],
    [separation - bond * np.cos(ta), -bond * np.sin(ta), 0.0]])
symbols = ["F", "H", "F", "H"]


def molecule(basis, real, present=(0, 1, 2, 3), bond_functions=False):
    """Atoms in 'present' carry functions; those not in 'real' are ghosts."""
    atoms = [(symbols[k] if k in real else "ghost-" + symbols[k],
              tuple(positions[k])) for k in present]
    if bond_functions:
        centre = 0.5 * (positions[1] + positions[2])
        atoms.append(("ghost-H", tuple(centre)))
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def fitted_energies(mol, fit_hf, fit_mp2, ncore):
    """Hartree-Fock and frozen-core MP2 correlation energy, in hartree."""
    mf = scf.RHF(mol).density_fit()
    mf.with_df._cderi = fit_hf
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    nao = mol.nao
    occ = mf.mo_coeff[:, ncore:nocc]
    vir = mf.mo_coeff[:, nocc:]
    parts = []
    for start in range(0, fit_mp2.shape[0], 150):
        block = np.ascontiguousarray(fit_mp2[start:start + 150])
        full = lib.unpack_tril(block)
        half = (full.reshape(-1, nao) @ occ).reshape(len(block), nao, -1)
        parts.append(np.tensordot(half, vir, axes=(1, 0)))
    b = np.ascontiguousarray(np.concatenate(parts).transpose(1, 0, 2))
    eo, ev = mf.mo_energy[ncore:nocc], mf.mo_energy[nocc:]
    pair_vir = ev[:, None] + ev[None, :]
    corr = 0.0
    for i in range(len(eo)):
        for j in range(i + 1):
            k = b[i].T @ b[j]
            term = np.sum(k * (2 * k - k.T) / (eo[i] + eo[j] - pair_vir))
            corr += term if i == j else 2 * term
    return np.array([mf.e_tot, corr])


def binding(basis, bond_functions=False):
    """Rows: raw, corrected. Columns: Hartree-Fock, correlation. In eV."""
    dimer = molecule(basis, (0, 1, 2, 3), bond_functions=bond_functions)
    fit_hf = df.incore.cholesky_eri(dimer, auxbasis=basis + "-jkfit")
    fit_mp2 = df.incore.cholesky_eri(dimer, auxbasis=basis + "-ri")
    e_ab = fitted_energies(dimer, fit_hf, fit_mp2, 2)
    ghosted = sum(fitted_energies(
        molecule(basis, real, bond_functions=bond_functions),
        fit_hf, fit_mp2, 1) for real in ((0, 1), (2, 3)))
    own = molecule(basis, (0, 1), (0, 1))
    # the first monomer's functions come first in the packed triangle
    npair = own.nao * (own.nao + 1) // 2
    e_own = fitted_energies(own, np.ascontiguousarray(fit_hf[:, :npair]),
                            np.ascontiguousarray(fit_mp2[:, :npair]), 1)
    return EV * np.array([2 * e_own - e_ab, ghosted - e_ab])


def conventional(mol, ncore):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    return mf.e_tot + mp.MP2(mf, frozen=ncore).kernel()[0]


def extrapolate(low, high, x_low, x_high):
    return (x_high**3 * high - x_low**3 * low) / (x_high**3 - x_low**3)


# Partial-wave increments of the free helium atom at second order
def helium_corr(l):
    shells = [[0, [0.08 * 2.5**k, 1.0]] for k in range(12)]
    if l:
        shells += [[l, [0.8 * 2.0**k, 1.0]] for k in range(8)]
    mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    return mp.MP2(mf).kernel()[0]


helium_s = helium_corr(0)
wave = {l: EV * (helium_corr(l) - helium_s) for l in (2, 3, 4)}
wave_power = {l: -np.log(wave[l + 1] / wave[l]) / np.log((l + 1.5) / (l + 0.5))
              for l in (2, 3)}
tail_ratio = zeta(4, 4.5) * 3 * 4**3

# Positions of the limit for which the average beats both members
scan = np.linspace(-1, 2, 30001)
best = scan[np.abs(0.5 - scan) < np.minimum(np.abs(scan), np.abs(1 - scan))]

aug = {x: binding("aug-cc-pv%sz" % s) for x, s in ((2, "d"), (3, "t"), (4, "q"))}
plain = {x: binding("cc-pv%sz" % s) for x, s in ((2, "d"), (3, "t"))}
with_bond = binding("aug-cc-pvtz", bond_functions=True)

small = "aug-cc-pvdz"
full_dimer = conventional(molecule(small, (0, 1, 2, 3)), 2)
check_raw = EV * (2 * conventional(molecule(small, (0, 1), (0, 1)), 1)
                  - full_dimer)
check_cp = EV * (conventional(molecule(small, (0, 1)), 1)
                 + conventional(molecule(small, (2, 3)), 1) - full_dimer)
fit_error = max(abs(check_raw - aug[2][0].sum()),
                abs(check_cp - aug[2][1].sum()))

raw_c = {x: aug[x][0, 1] for x in aug}
cp_c = {x: aug[x][1, 1] for x in aug}
hf_limit = aug[4][1, 0]
limit = hf_limit + extrapolate(cp_c[3], cp_c[4], 3, 4)
limit_raw = hf_limit + extrapolate(raw_c[3], raw_c[4], 3, 4)
delta_c = {x: raw_c[x] - cp_c[x] for x in aug}
power = {x: -np.log(abs(delta_c[x + 1] / delta_c[x])) / np.log((x + 1) / x)
         for x in (2, 3)}


def step_ratio(c):
    return (c[4] - c[3]) / (c[3] - c[2])


def prediction_error(c):
    end = extrapolate(c[2], c[3], 2, 3)
    return end + (c[3] - end) * 27 / 64 - c[4]


ideal_ratio = (3.0**-3 - 4.0**-3) / (2.0**-3 - 3.0**-3)

print(f"H-F bond {bond:.2f} angstrom, F-F distance {separation:.2f} angstrom")
print(f"donor tilt {donor_tilt:.0f} deg, acceptor angle {acceptor_angle:.0f} deg")
for x in aug:
    (rh, rc), (ch, cc) = aug[x]
    raw, cp = rh + rc, ch + cc
    print(f"aug X={x} Hartree-Fock: raw {rh:.5f} eV, corrected {ch:.5f} eV")
    print(f"aug X={x} correlation: raw {rc:.5f} eV, corrected {cc:.5f} eV")
    print(f"aug X={x} total: raw {raw:.5f} eV, corrected {cp:.5f} eV")
    print(f"aug X={x} delta {raw-cp:.5f} eV, eps {limit-cp:.5f} eV, "
          f"eps/delta {(limit-cp)/(raw-cp):.3f}")
    print(f"aug X={x} average {(raw+cp)/2:.5f} eV, "
          f"its error {(raw+cp)/2-limit:+.5f} eV")
    print(f"aug X={x} correlation part of delta {delta_c[x]:.5f} eV")
for x in plain:
    raw, cp = plain[x].sum(axis=1)
    print(f"plain X={x} total: raw {raw:.5f} eV, corrected {cp:.5f} eV")
    print(f"plain X={x} delta {raw-cp:.5f} eV, eps/delta "
          f"{(limit-cp)/(raw-cp):.3f}, average error {(raw+cp)/2-limit:+.5f} eV")
print(f"aug X=3 with bond functions: corrected {with_bond[1].sum():.5f} eV")
print(f"limit, corrected correlation (3,4): {limit:.5f} eV = "
      f"{limit/EV:.6f} hartree")
print(f"limit, raw correlation (3,4): {limit_raw:.5f} eV")
for label, c in (("corrected", cp_c), ("raw", raw_c)):
    print(f"{label} correlation steps: 2to3 {c[3]-c[2]:+.5f} eV, "
          f"3to4 {c[4]-c[3]:+.5f} eV")
    print(f"{label} step ratio {step_ratio(c):+.3f} (no unit)")
    print(f"{label} X=4 predicted from 2,3 minus computed "
          f"{prediction_error(c):+.5f} eV")
    print(f"{label} correlation limit from (2,3) "
          f"{extrapolate(c[2], c[3], 2, 3):.5f} eV, "
          f"from (3,4) {extrapolate(c[3], c[4], 3, 4):.5f} eV")
print(f"step ratio of a pure X^-3 law {ideal_ratio:.3f} (no unit)")
print(f"local power of correlation delta: 2to3 {power[2]:.2f}, "
      f"3to4 {power[3]:.2f} (no unit)")
print(f"average best for eps/delta from {best.min():.3f} to {best.max():.3f}")
print("helium increments l=2,3,4: "
      + ", ".join(f"{wave[l]:.5f}" for l in wave) + " eV")
print(f"helium local power in l+1/2: 2to3 {wave_power[2]:.2f}, "
      f"3to4 {wave_power[3]:.2f} (no unit)")
print(f"tail sum over 1/(3X^3) at X=4: {tail_ratio:.4f} (no unit)")
print(f"largest density-fitting error at aug X=2: {fit_error:.6f} eV")

# Fitting errors must be far below the superposition error
assert fit_error < 5e-4
# Average rule found by scanning; grid spacing is 1e-4
assert abs(best.min() - 0.25) < 3e-4 and abs(best.max() - 0.75) < 3e-4
# The inverse fourth power is asymptotic, so low l deviates somewhat
assert abs(wave_power[3] - 4) < 0.5
# The next term of the tail sum is about 3 percent at X = 4
assert abs(tail_ratio - 1) < 0.04
for x in aug:
    assert aug[x][0, 0] > aug[x][1, 0] and delta_c[x] > 0
for x in (3, 4):
    raw, cp = aug[x].sum(axis=1)
    assert cp < limit < raw
    assert abs((raw + cp) / 2 - limit) < min(raw - limit, limit - cp)
# Two estimates of one limit, each with a finite-X error of a few meV
assert abs(limit - limit_raw) < 8e-3
for x in plain:
    assert plain[x][0].sum() - plain[x][1].sum() > aug[x][0].sum() - aug[x][1].sum()
    assert abs(plain[x].sum() / 2 - limit) > abs(aug[x].sum() / 2 - limit)
# Bond functions must cut the shortfall of the corrected value
assert with_bond[1].sum() > aug[3][1].sum()
assert abs(limit - with_bond[1].sum()) < limit - aug[3][1].sum()
# Corrected correlation rises with shrinking steps
assert cp_c[2] < cp_c[3] < cp_c[4] and 0 < step_ratio(cp_c) < 1
# The superposition error does not follow the cusp law from X = 2
assert abs(power[2] - 3) > 0.5
print("OK")
```

Printed output:

```
H-F bond 0.92 angstrom, F-F distance 2.75 angstrom
donor tilt 7 deg, acceptor angle 111 deg
aug X=2 Hartree-Fock: raw 0.17257 eV, corrected 0.16232 eV
aug X=2 correlation: raw 0.02670 eV, corrected 0.00796 eV
aug X=2 total: raw 0.19927 eV, corrected 0.17027 eV
aug X=2 delta 0.02900 eV, eps 0.02236 eV, eps/delta 0.771
aug X=2 average 0.18477 eV, its error -0.00786 eV
aug X=2 correlation part of delta 0.01874 eV
aug X=3 Hartree-Fock: raw 0.16666 eV, corrected 0.16158 eV
aug X=3 correlation: raw 0.03516 eV, corrected 0.01954 eV
aug X=3 total: raw 0.20181 eV, corrected 0.18112 eV
aug X=3 delta 0.02070 eV, eps 0.01151 eV, eps/delta 0.556
aug X=3 average 0.19147 eV, its error -0.00116 eV
aug X=3 correlation part of delta 0.01562 eV
aug X=4 Hartree-Fock: raw 0.16707 eV, corrected 0.16472 eV
aug X=4 correlation: raw 0.03298 eV, corrected 0.02438 eV
aug X=4 total: raw 0.20005 eV, corrected 0.18910 eV
aug X=4 delta 0.01095 eV, eps 0.00353 eV, eps/delta 0.323
aug X=4 average 0.19457 eV, its error +0.00194 eV
aug X=4 correlation part of delta 0.00860 eV
plain X=2 total: raw 0.30253 eV, corrected 0.17527 eV
plain X=2 delta 0.12725 eV, eps/delta 0.136, average error +0.04627 eV
plain X=3 total: raw 0.23715 eV, corrected 0.18027 eV
plain X=3 delta 0.05687 eV, eps/delta 0.217, average error +0.01608 eV
aug X=3 with bond functions: corrected 0.18680 eV
limit, corrected correlation (3,4): 0.19263 eV = 0.007079 hartree
limit, raw correlation (3,4): 0.19611 eV
corrected correlation steps: 2to3 +0.01158 eV, 3to4 +0.00484 eV
corrected step ratio +0.418 (no unit)
corrected X=4 predicted from 2,3 minus computed -0.00202 eV
corrected correlation limit from (2,3) 0.02441 eV, from (3,4) 0.02791 eV
raw correlation steps: 2to3 +0.00846 eV, 3to4 -0.00218 eV
raw step ratio -0.258 (no unit)
raw X=4 predicted from 2,3 minus computed +0.00424 eV
raw correlation limit from (2,3) 0.03872 eV, from (3,4) 0.03138 eV
step ratio of a pure X^-3 law 0.243 (no unit)
local power of correlation delta: 2to3 0.45, 3to4 2.07 (no unit)
average best for eps/delta from 0.250 to 0.750
helium increments l=2,3,4: -0.08639, -0.02523, -0.00973 eV
helium local power in l+1/2: 2to3 3.66, 3to4 3.79 (no unit)
tail sum over 1/(3X^3) at X=4: 0.9703 (no unit)
largest density-fitting error at aug X=2: 0.000066 eV
OK
```
